Conventions and premises

A diatomic molecule in a ¹Σ state has the Born–Oppenheimer potential V(r), where r is the internuclear distance. All energies are divided by hc and are therefore wavenumbers. Three premises are used.

(P1) V is real-analytic for r > 0 and has a minimum at r = rₑ, with V(rₑ) = 0 and V″(rₑ) > 0.

(P2) V → +∞ as r → 0. This holds when the nuclear repulsion, with its 1/r pole, is added to an electronic energy that stays finite.

(P3) V tends to a finite limit D as r → ∞. D is the dissociation energy measured from the minimum.

Two reduced coordinates are defined by ξ = (r − rₑ)/rₑ and ρ = (r − rₑ)/r. The Taylor series of V in ξ is the Dunham series,

V = a₀ξ²(1 + a₁ξ + a₂ξ² + a₃ξ³ + …).   (1)

The Taylor series in ρ is the Simons–Parr–Finlan (SPF) series,

V = b₀ρ²(1 + b₁ρ + b₂ρ² + b₃ρ³ + …).   (2)

The prefactors a₀ and b₀ are wavenumbers, and the other coefficients are pure numbers. A truncation of order n keeps the bracket through aₙ or bₙ. C(n, k) denotes the binomial coefficient.

Problem 1. The two coordinates

Express each coordinate through the other. Find the regions of the complex r plane in which |ξ| < 1 and |ρ| < 1.

Solution. The definitions give r = rₑ(1 + ξ) and r = rₑ/(1 − ρ). Hence (1 + ξ)(1 − ρ) = 1, or

ξ = ρ/(1 − ρ),   ρ = ξ/(1 + ξ).   (3)

Since dρ/dr = rₑ/r² > 0, ρ increases with r along the positive real axis. Corresponding values are:

r → 0:   ξ → −1,   ρ → −∞
r = rₑ/2:   ξ = −1/2,   ρ = −1
r = rₑ:   ξ = 0,   ρ = 0
r = 2rₑ:   ξ = 1,   ρ = 1/2
r → ∞:   ξ → ∞,   ρ → 1

The condition |ξ| < 1 describes the disc |r − rₑ| < rₑ, whose real points are 0 < r < 2rₑ.

The condition |ρ| < 1 means |r − rₑ|² < |r|². With r = x + iy this reads (x − rₑ)² + y² < x² + y², which reduces to x > rₑ/2. The unit disc in ρ is thus the image of the half-plane Re r > rₑ/2. It contains every real distance above rₑ/2, and dissociation lies on its boundary at ρ = 1.

Problem 2. The re-expansion

Find the SPF coefficients in terms of the Dunham coefficients, and invert the relations.

Solution. By (P1) the series (1) converges near ξ = 0, and ξ is analytic in ρ near ρ = 0. We may therefore substitute (3) into (1) and collect powers of ρ. The binomial series gives

ξⁿ⁺² = ρⁿ⁺²/(1 − ρ)ⁿ⁺² = Σₖ C(n + 1 + k, n + 1) ρⁿ⁺²⁺ᵏ,   k = 0, 1, 2, …

The power ρᵐ⁺² arises from k = m − n, with weight C(m + 1, n + 1). The leading term ξ², for which n = 0, contributes C(m + 1, 1) = m + 1. Comparison with (2) gives b₀ = a₀ and, for m ≥ 1,

bₘ = (m + 1) + Σₙ C(m + 1, n + 1) aₙ,   n = 1, …, m.   (4)

The first cases are

b₀ = a₀,
b₁ = a₁ + 2,
b₂ = a₂ + 3a₁ + 3,
b₃ = a₃ + 4a₂ + 6a₁ + 4.   (5)

For the inverse, expand ρⁿ⁺² = ξⁿ⁺²/(1 + ξ)ⁿ⁺². The same weights appear, each multiplied by (−1)ᵐ⁻ⁿ, so that

a₁ = b₁ − 2,
a₂ = b₂ − 3b₁ + 3,
a₃ = b₃ − 4b₂ + 6b₁ − 4.   (6)

No coefficient of index above m enters bₘ. The two truncations of order n therefore carry the same information: they have the same derivatives at rₑ through the (n + 2)th, and their difference begins with the power ξⁿ⁺³ or a higher one.

Problem 3. The limit set by r = 0

(a) Show that the Dunham series diverges for r > 2rₑ.
(b) Confirm this for V = Dξ²/[(1 + ξ)(2 + ξ)], which has a simple pole at r = 0.

Solution. (a) Suppose that the radius of convergence R of (1) exceeds 1. Its sum is then analytic for −R < ξ < R and agrees with V near ξ = 0. By (P1) and the identity theorem the two agree throughout −1 < ξ < R. The sum is continuous at ξ = −1, so V would stay finite as r → 0. This contradicts (P2), and hence R ≤ 1.

A power series diverges at every point beyond its radius of convergence. The series (1) therefore diverges for ξ > 1, that is, for r > 2rₑ, although V is smooth there. The singularity at a distance rₑ on the compressed side restricts the series to the same distance on the stretched side.

(b) Partial fractions give

V = (D/2) ξ² [2/(1 + ξ) − 1/(1 + ξ/2)].

Summing the two geometric series term by term, we find a₀ = D/2 and aₙ = (−1)ⁿ(2 − 2⁻ⁿ). Because |aₙ| → 2, the series converges for |ξ| < 1, and its terms fail to tend to zero for |ξ| ≥ 1.

Problem 4. Convergence in ρ and the dissociation limit

(a) Give a sufficient condition for the SPF series to converge at every r > rₑ/2.
(b) Examine both series as r → ∞.
(c) Re-expand the potential of Problem 3(b).
(d) Use V = 5Dρ²(2 − ρ)/(1 + 4ρ²) to decide whether (P1)–(P3) suffice for the convergence in (a).

Solution. (a) The point r = 0 has moved to ρ = ∞, so it places no bound on the radius of convergence in ρ. Suppose that V continues analytically to the whole half-plane Re r > rₑ/2. By Problem 1 it is then analytic in the disc |ρ| < 1. Taylor's theorem for analytic functions shows that (2) converges to V in this disc, and thus at every real r > rₑ/2.

(b) A truncated Dunham series is a nonconstant polynomial in ξ. Its magnitude grows without bound as r → ∞, so it cannot satisfy (P3). The SPF truncation of order n tends to the finite value b₀(1 + b₁ + … + bₙ). If the full series converges at ρ = 1, Abel's theorem and (P3) give

D = b₀(1 + b₁ + b₂ + …).   (7)

(c) From (3), 1 + ξ = 1/(1 − ρ) and 2 + ξ = (2 − ρ)/(1 − ρ). Then

V = Dρ²/(2 − ρ) = (D/2) ρ² (1 + ρ/2 + ρ²/4 + ρ³/8 + …),

so b₀ = D/2 and bₙ = 2⁻ⁿ. Inserting a₁ = −3/2, a₂ = 7/4 and a₃ = −15/8 into (5) gives the same values 1/2, 1/4 and 1/8. The series converges for |ρ| < 2. At ρ = 1 its sum is (D/2) × 2 = D, in agreement with (7).

(d) This function is analytic for real ρ < 1 and has its minimum at ρ = 0. It tends to +∞ as ρ → −∞ and equals D at ρ = 1. It thus satisfies all three premises. Its poles at ρ = ±i/2 correspond to r = rₑ(4 ± 2i)/5, inside the half-plane of part (a). The radius of convergence is 1/2, and the SPF series diverges for r > 2rₑ. The premises alone do not suffice: the change of variable removes the restriction due to r = 0, while other complex singularities can still restrict the series.

Problem 5. Coefficients from spectroscopic constants

Write the term values, with vibrational quantum number v, rotational quantum number J and u = v + 1/2, as

E(v, J) = constant + ωₑu − ωₑxₑu² + (Bₑ − αₑu)J(J + 1) + …

Here Bₑ = h/(8π²cμrₑ²), and μ is the reduced mass. Assume λ = √(2Bₑ/ωₑ) ≪ 1. Relate b₀, b₁ and b₂ to the constants, keeping the leading order in λ for each.

Solution. The radial Hamiltonian is

H = −Bₑ d²/dξ² + V + BₑJ(J + 1)/(1 + ξ)².

Its harmonic part gives ωₑ = 2√(a₀Bₑ). With ξ = λq, the Hamiltonian for J = 0 becomes

H = (ωₑ/2)(−d²/dq² + q² + a₁λq³ + a₂λ²q⁴ + …).

The harmonic oscillator has ⟨q²⟩ = u and ⟨q⁴⟩ = 3u²/2 + 3/8. The squared matrix elements of q³ from v to v + 3, v + 1, v − 1 and v − 3 are, in that order,

(v + 1)(v + 2)(v + 3)/8,   9(v + 1)³/8,   9v³/8,   v(v − 1)(v − 2)/8.

Dividing them by −3, −1, 1 and 3 and adding gives the second-order sum −15u²/4 − 7/16. The quartic term in first order and the cubic term in second order then contribute (3a₂/2 − 15a₁²/8)Bₑu² to the energy. Hence

ωₑxₑ = (3Bₑ/8)(5a₁² − 4a₂).

The coefficient of J(J + 1) is Bₑ⟨(1 + ξ)⁻²⟩ = Bₑ(1 − 2⟨ξ⟩ + 3⟨ξ²⟩ + …). To order λ² we have ⟨ξ²⟩ = λ²u. The mean force vanishes in a stationary state, so 2⟨ξ⟩ + 3a₁⟨ξ²⟩ = 0 to the same order. The coefficient is therefore Bₑ[1 + 3(1 + a₁)λ²u], which gives

αₑ = −(6Bₑ²/ωₑ)(1 + a₁).

Substitution of (6) yields

b₀ = ωₑ²/(4Bₑ),
b₁ = 1 − αₑωₑ/(6Bₑ²),
ωₑxₑ = (3Bₑ/8)(5b₁² − 8b₁ + 8 − 4b₂).   (8)

Thus ωₑ and Bₑ fix b₀, αₑ then fixes b₁, and ωₑxₑ and b₂ determine each other.

Problem 6. A model force field for CO

A model of CO has the masses 12 amu and 16 amu and the assumed constants ωₑ = 2200 cm⁻¹, Bₑ = 1.9 cm⁻¹ and αₑ = 0.017 cm⁻¹. Its potential is assumed to have the form

V = D[1 − √(rₑ/r) exp(−γξ)]²,   γ > 0.   (9)

All results below belong to this model. Find rₑ, γ, D, both sets of coefficients through index 3, and ωₑxₑ.

Solution. The reduced mass is μ = 6.86 amu, and the definition of Bₑ gives rₑ = 113.7 pm. The expansion parameter is λ = 0.0416. Equations (8) and (6) give

b₀ = a₀ = 6.368 × 10⁵ cm⁻¹,   b₁ = −0.7267,   a₁ = −2.727.

To expand (9), multiply out the square:

V/D = 1 − 2 exp(−γξ)/√(1 + ξ) + exp(−2γξ)/(1 + ξ).

The coefficient of ξᵏ in 1/√(1 + ξ) is (−1)ᵏC(2k, k)/4ᵏ, and in 1/(1 + ξ) it is (−1)ᵏ. Multiplication by the exponential series gives the coefficient of ξᵐ in V/D, for m ≥ 1, as

wₘ = (−1)ᵐ Σₖ [(2γ)ᵐ⁻ᵏ − 2C(2k, k)γᵐ⁻ᵏ/4ᵏ]/(m − k)!,   k = 0, …, m.   (10)

With s = γ + 1/2, the first values are w₁ = 0, w₂ = s² and w₃ = −(s³ + s/2). It follows that

a₀ = Ds²,   aₙ = wₙ₊₂/s²,   a₁ = −s − 1/(2s).

The last relation is the quadratic s² + a₁s + 1/2 = 0. Its smaller root, 0.198, lies below 1/2 and would make γ negative. The admissible root is

s = [−a₁ + √(a₁² − 2)]/2 = 2.529.

Hence γ = 2.029 and D = a₀/s² = 9.96 × 10⁴ cm⁻¹. Equation (10) supplies a₂ and a₃, and (5) converts them:

a₁ = -2.727,   b₁ = -0.727
a₂ = 4.622,   b₂ = -0.558
a₃ = -6.205,   b₃ = -0.075

Over these three indices the Dunham coefficients alternate in sign and grow in magnitude, while the SPF coefficients decrease in magnitude. The last line of (8) gives ωₑxₑ = 13.3 cm⁻¹.

Problem 7. The two series for the CO model

Determine where each series converges for the potential (9). Compare the truncations of orders 3 and 20 with the closed form, and test whether the SPF truncation of order 3 yields D.

Solution. As r → 0, rV tends to Drₑ exp(2γ), so V diverges as 1/r and (P2) holds. With the principal square root, (9) is analytic for Re r > 0. This region contains the disc |ξ| < 1, so by Problem 3 the Dunham radius of convergence equals 1. It also contains the half-plane Re r > rₑ/2, so by Problem 4(a) the SPF series converges at every r > rₑ/2.

The coefficients through index 20 follow from (10) and (4). The table lists V/D, and the column heads give the order of truncation.

r/rₑ | closed form | Dunham 3 | SPF 3 | Dunham 20 | SPF 20
0.75 | 0.8420 | 0.8265 | 0.8407 | 0.8420 | 0.8420
1.25 | 0.2129 | 0.2040 | 0.2128 | 0.2129 | 0.2129
1.75 | 0.6972 | −3.823 | 0.6816 | 0.7399 | 0.6972
2.25 | 0.8972 | −73.00 | 0.8118 | 4215 | 0.8972
2.75 | 0.9657 | −448.0 | 0.7571 | 7.915 × 10⁶ | 0.9657

At order 3 the two truncations contain the same information, yet the SPF value is closer to the closed form at all five distances. At the two distances beyond 2rₑ, raising the order from 3 to 20 increases the Dunham error. The SPF truncation of order 20 agrees with the closed form to better than one part in a thousand at all five distances.

At ρ = 1 the SPF truncation of order 3 takes the value

b₀(1 + b₁ + b₂ + b₃) = −2.29 × 10⁵ cm⁻¹.

This value is finite but negative, whereas D = 9.96 × 10⁴ cm⁻¹. The SPF truncation of order 3 therefore does not tend to the dissociation energy of the CO model as r → ∞. The full SPF series represents its potential at every r > rₑ/2, and the sum of that series tends to D as ρ → 1 from below.